# The slope of the electron form factor $F_1$ at order $\alpha$, part 1

(Sections cited here and not found follow in the second part.)

An electron deflected by a static charge distribution takes up a small momentum $\mathbf q$. A point electron feels the Coulomb potential $-4\pi Z\alpha/\mathbf q^2$. The real electron can emit a virtual photon before the kick and reabsorb it afterwards, and the part of this correction that keeps the Dirac structure of the coupling multiplies the potential by the form factor $F_1(q^2)$, with $q^2=-\mathbf q^2$. Charge conservation fixes $F_1(0)=1$, so the first new information is the slope. With $F_1=1+q^2F_1'(0)$ the potential gains the $\mathbf q$-independent term $+4\pi Z\alpha F_1'(0)$, a contact interaction $4\pi Z\alpha F_1'(0)\,\delta^3(\mathbf r)$ that pushes $s$ states up and is one piece of the high-momentum part of the Lamb shift, to which the magnetic form factor $F_2$ and vacuum polarization also contribute. For a free electron and a massless photon in four dimensions the slope is infinite, because virtual photons of arbitrarily long wavelength contribute. To use it one needs its value with an infrared regulator, including the constant beside the logarithm, and a rule for passing from one regulator to another.

At order $\alpha$, for $|q^2|\ll m^2$, the two results are these. With a photon mass $\lambda\ll m$ in four dimensions,

$$F_1=1+\frac{\alpha}{3\pi}\frac{q^2}{m^2}\left[\ln\frac m\lambda-\frac38+\frac{9\pi}{16}\frac\lambda m+O\!\left(\frac{\lambda^2}{m^2}\ln\frac m\lambda\right)\right]+O(q^4).\tag{1}$$

With a massless photon in $d=4-2\epsilon$ dimensions, $-1<\epsilon<0$,

$$m^2F_1'(0)=\frac{\alpha}{2\pi}\,C\left[\frac14-\frac{2-\epsilon}{6\epsilon(1-2\epsilon)}\right],\qquad C=\Gamma(1+\epsilon)\left(\frac{4\pi\mu^2}{m^2}\right)^{\epsilon}.\tag{2}$$

## The diagram and its numerator

Units are $\hbar=c=1$, the metric is $(+,-,-,-)$, $\alpha=e^2/4\pi$, and in $d$ dimensions $e^2$ becomes $e^2\mu^{2\epsilon}$ so that $\alpha$ stays dimensionless. The electron is on shell, $p^2=p'^2=m^2$, with $q=p'-p$ and $S=p+p'$. Then $2p\cdot p'=2m^2-q^2$, $S^2=4m^2-q^2$ and $S\cdot q=0$. For a vector $a$, $\hat a=\gamma_\nu a^\nu$. The vertex is $-ie\Gamma^\mu$ with

$$\Gamma^\mu=\gamma^\mu F_1+\frac{i\sigma^{\mu\nu}q_\nu}{2m}F_2$$

between $\bar u(p')$ and $u(p)$. The sign $\simeq$ means equality between these spinors, where $\hat p\,u=mu$ and $\bar u\,\hat p'=m\bar u$, so that $\hat q\simeq0$ and $\hat S\simeq2m$. Vacuum polarization corrects the external photon and is not part of $F_1$ here.

Two reductions recur. Moving $\hat p'$ to the left gives $\gamma^\mu\hat p'=2p'^\mu-\hat p'\gamma^\mu\simeq2p'^\mu-m\gamma^\mu$, and likewise $\hat p\gamma^\mu\simeq2p^\mu-m\gamma^\mu$. Since $i\sigma^{\mu\nu}q_\nu=-\frac12[\gamma^\mu,\hat q]$ and $[\gamma^\mu,\hat q]\simeq\gamma^\mu\hat p'-m\gamma^\mu-m\gamma^\mu+\hat p\gamma^\mu\simeq2S^\mu-4m\gamma^\mu$, the Gordon identity reads

$$S^\mu\simeq2m\gamma^\mu-i\sigma^{\mu\nu}q_\nu.\tag{3}$$

A structure $G\gamma^\mu+H\,mS^\mu$ therefore contributes $G+2m^2H$ to $F_1$ and $-2m^2H$ to $F_2$.

Let the virtual photon carry momentum $l$, so that the internal electrons carry $k=p-l$ and $k'=p'-l$. The photon propagator $-ig_{\nu\rho}/(l^2-\lambda^2)$, two vertices $(-ie)^2=-e^2$ and two electron propagators $i^2=-1$ multiply to $-ie^2$:

$$\delta\Gamma^\mu=-ie^2\mu^{2\epsilon}\int\!\frac{d^dl}{(2\pi)^d}\,\frac{N^\mu}{D_1D_2D_3},\qquad N^\mu=\gamma^\nu(\hat k'+m)\gamma^\mu(\hat k+m)\gamma_\nu,\tag{4}$$

with $D_1=l^2-2p\cdot l$, $D_2=l^2-2p'\cdot l$, $D_3=l^2-\lambda^2$, each with $+i0$.

A term proportional to $l_\nu l_\rho$ in the photon propagator, as in another covariant gauge or for a Proca field, does not change the slope. With $\hat l=\hat p-\hat k$ one has $(\hat k+m)\hat l\,u=(\hat k+m)(m-\hat k)u=-D_1u$, and in the same way $\bar u\,\hat l(\hat k'+m)=-D_2\bar u$. Both electron denominators cancel, and what remains is $\gamma^\mu$ times an integral that does not contain $q$.

The numerator simplifies because $\bar u\gamma^\nu(\hat p'+m)=2p'^\nu\bar u$ and $(\hat p+m)\gamma_\nu u=2p_\nu u$. Hence

$$N^\mu\simeq(2p'^\nu-\gamma^\nu\hat l)\gamma^\mu(2p_\nu-\hat l\gamma_\nu)=4p\cdot p'\,\gamma^\mu-2\left(\gamma^\mu\hat l\hat p'+\hat p\,\hat l\gamma^\mu\right)+\gamma^\nu\hat l\gamma^\mu\hat l\gamma_\nu.$$

In the last term $\hat l\gamma^\mu\hat l=2l^\mu\hat l-l^2\gamma^\mu$, and $\gamma^\nu\gamma^\alpha\gamma_\nu=2\gamma^\alpha-d\gamma^\alpha$. So

$$N^\mu\simeq4p\cdot p'\,\gamma^\mu-2\left(\gamma^\mu\hat l\hat p'+\hat p\,\hat l\gamma^\mu\right)-(d-2)\left(2l^\mu\hat l-l^2\gamma^\mu\right).\tag{5}$$

In both derivations the linear term is needed only for $l$ along $S$. There $\hat S\hat p'=\hat p\hat p'+m^2$ and $\gamma^\mu\hat p\hat p'=\gamma^\mu(2p\cdot p'-\hat p'\hat p)\simeq2p\cdot p'\gamma^\mu-m(2p'^\mu-m\gamma^\mu)$, so that $\gamma^\mu\hat S\hat p'\simeq S^2\gamma^\mu-2mp'^\mu$, because $2p\cdot p'+2m^2=S^2$. The mirror term gives $S^2\gamma^\mu-2mp^\mu$, and

$$\gamma^\mu\hat S\hat p'+\hat p\hat S\gamma^\mu\simeq2S^2\gamma^\mu-2mS^\mu.\tag{6}$$

Renormalization subtracts a constant from $F_1$ and leaves its slope unchanged. The same Feynman rules give the self-energy $\Sigma(p)=-ie^2\mu^{2\epsilon}\int\frac{d^dl}{(2\pi)^d}\gamma^\nu(\hat p-\hat l-m)^{-1}\gamma_\nu/D_3$. Differentiating $(\hat k-m)(\hat k-m)^{-1}=1$ gives $\partial(\hat k-m)^{-1}/\partial p_\mu=-(\hat k-m)^{-1}\gamma^\mu(\hat k-m)^{-1}$, so $\delta\Gamma^\mu(p,p)=-\partial\Sigma/\partial p_\mu$. Writing $\Sigma=m\,s_0(p^2)+\hat p\,s_1(p^2)$ and using $p^\mu\simeq m\gamma^\mu$, which is (3) at $q=0$, the derivative is $\gamma^\mu[s_1+2m^2(s_0'+s_1')]=\gamma^\mu\,d\Sigma/d\hat p$ at $\hat p=m$. The residue of the propagator $i/(\hat p-m-\Sigma)$ is $Z_2=1+d\Sigma/d\hat p$, and the two external legs supply $\sqrt{Z_2}$ each. Therefore $\delta Z_2=-\delta F_1(0)$ and

$$F_1(q^2)=1+\delta F_1(q^2)-\delta F_1(0).\tag{7}$$

The argument needs a regulator that is Lorentz covariant and acts on the photon momentum $l$ in the same way in both integrals; it involves no shift of $l$. The evaluation of $\delta F_1(0)$ with Feynman parameters below does shift $l$, which dimensional regularization allows. The slope of $F_1$ is the slope of the diagram (4).

## First derivation: Feynman parameters

The identity $1/(D_1D_2D_3)=2\int dx\,dy\,dz\,\delta(1-x-y-z)\,(xD_1+yD_2+zD_3)^{-3}$ joins the denominators. With $a=xp+yp'$, $\ell=l-a$ and $w=x+y=1-z$,

$$xD_1+yD_2+zD_3=l^2-2a\cdot l-z\lambda^2=\ell^2-\Delta,\qquad\Delta=a^2+z\lambda^2=w^2m^2-xyq^2+z\lambda^2,$$

where $a^2=(x^2+y^2)m^2+xy(2m^2-q^2)$ was used.

Put $l=\ell+a$ in (5). Terms odd in $\ell$ integrate to zero, and $\ell^\mu\ell^\nu\to g^{\mu\nu}\ell^2/d$ turns the quadratic term into $-(d-2)(2/d-1)\ell^2\gamma^\mu=(d-2)^2\ell^2\gamma^\mu/d$. For the rest, $\Delta$ and the measure are symmetric under $x\leftrightarrow y$, so anything linear in $a=\frac w2S+\frac{y-x}2q$ may be replaced by $\frac w2S$. The linear term of (5) becomes $-w(2S^2\gamma^\mu-2mS^\mu)$ by (6). In the quadratic term $\hat a\simeq wm$ is already symmetric, so $a^\mu\hat a\to\frac12w^2mS^\mu$. Collecting,

$$N^\mu_{\ell=0}\simeq\gamma^\mu\left[4m^2-2q^2-2w(4m^2-q^2)+(d-2)(w^2m^2-xyq^2)\right]+mS^\mu\left[2w-(d-2)w^2\right].$$

The rule below (3) adds $2m^2[2w-(d-2)w^2]$ to the first bracket, which becomes $m^2[4-4w-(d-2)w^2]-q^2[2-2w+(d-2)xy]$. With $d-2=2(1-\epsilon)$,

$$N^\mu_{\ell=0}\simeq-2\left[A\gamma^\mu+B\,\frac{i\sigma^{\mu\nu}q_\nu}{2m}\right],$$

$$A=m^2\left[(1-\epsilon)w^2+2w-2\right]+q^2\left[1-w+(1-\epsilon)xy\right],\qquad B=2m^2w\left[1-(1-\epsilon)w\right].\tag{8}$$

The numerical check tests (8), the $\ell^2$ contraction and the gauge cancellation with explicit $\gamma$ matrices in $d=4,5,6,8$.

For $q^2<4m^2$, $\Delta\ge0$ because $xy\le w^2/4$, and the contour rotates to $\ell^0=i\ell_E^0$, $\ell^2=-\ell_E^2$. The solid angle in $n$ dimensions is $\Omega_n=2\pi^{n/2}/\Gamma(n/2)$, and the radial integrals are cases of

$$\int_0^\infty\frac{t^{2s-1}\,dt}{(1+t^2)^{n}}=\frac12B(s,n-s)=\frac{\Gamma(s)\Gamma(n-s)}{2\Gamma(n)}.\tag{9}$$

With $s=d/2$ and $s=d/2+1$, $n=3$, and the signs $i(-1)^3$ and $i(-1)^4$ from the rotation,

$$\int\!\frac{d^d\ell}{(2\pi)^d}\frac1{(\ell^2-\Delta)^3}=\frac{-i\,\Gamma(1+\epsilon)}{2(4\pi)^{d/2}}\Delta^{-1-\epsilon},\qquad\int\!\frac{d^d\ell}{(2\pi)^d}\frac{\ell^2}{(\ell^2-\Delta)^3}=\frac{i\,d\,\Gamma(\epsilon)}{4(4\pi)^{d/2}}\Delta^{-\epsilon}.$$

The prefactor of both is $-2ie^2\mu^{2\epsilon}$. The $\ell^2$ term gives $-2i\cdot\frac{(d-2)^2}{d}\cdot\frac{id}4=2(1-\epsilon)^2$, the $A$ term gives $-2i\cdot(-2)\cdot(-\frac i2)=2$, and $2e^2/(4\pi)^{d/2}=(\alpha/2\pi)(4\pi)^\epsilon$:

$$\delta F_1=\frac\alpha{2\pi}(4\pi\mu^2)^\epsilon\int dx\,dy\,dz\,\delta(1-x-y-z)\left[(1-\epsilon)^2\Gamma(\epsilon)\Delta^{-\epsilon}+\Gamma(1+\epsilon)A\,\Delta^{-1-\epsilon}\right].\tag{10}$$

$F_2$ has the integrand $\Gamma(1+\epsilon)B\Delta^{-1-\epsilon}$. The $\ell^2$ integral converges only for $\epsilon>0$, but its $q^2$ derivative has one more denominator and converges for $d<6$, that is $\epsilon>-1$. The slope has no ultraviolet pole, and a pole at $\epsilon=0$ in it is infrared. The program tests (7) with (10) at $\epsilon=0.2$, $\lambda=0.3\,m$ against a finite difference of $\Sigma$.

From here $m=1$ and $r=\lambda/m$. Since $\partial\Delta/\partial q^2=-xy$, the derivatives are $\partial\Delta^{-\epsilon}=\epsilon xy\Delta^{-1-\epsilon}$, with $\epsilon\Gamma(\epsilon)=\Gamma(1+\epsilon)$, and $\partial\Delta^{-1-\epsilon}=(1+\epsilon)xy\Delta^{-2-\epsilon}$. Set $x=w\xi$, $y=w(1-\xi)$, with measure $w\,dw\,d\xi$. At $q^2=0$, $\Delta_0=w^2+r^2(1-w)$ does not depend on $\xi$, and $\int_0^1\xi(1-\xi)d\xi=\frac16$ replaces $xy$ by $w^2/6$. Then $F_1'(0)=(\alpha/2\pi)\,C\,I$ with

$$I=\int_0^1\!w\,dw\left\{\frac{1-w+\frac16\left[(1-\epsilon)^2+(1-\epsilon)\right]w^2}{\Delta_0^{1+\epsilon}}+\frac{(1+\epsilon)\,w^2\left[(1-\epsilon)w^2+2w-2\right]}{6\,\Delta_0^{2+\epsilon}}\right\}.\tag{11}$$

### Photon mass

For $r>0$ the integral is finite at $\epsilon=0$, where $C=1$:

$$I=\int_0^1dw\left[\frac{w-w^2+\frac13w^3}{\Delta_0}+\frac{\frac16w^5+\frac13w^4-\frac13w^3}{\Delta_0^2}\right].$$

Write $\Delta_0=\rho-r^2w$ with $\rho=w^2+r^2$. The ratio $r^2w/\rho$ never exceeds $r/2$, so $1/\Delta_0=1/\rho+r^2w/\rho^2+\dots$ and $1/\Delta_0^2=1/\rho^2+2r^2w/\rho^3+\dots$ converge uniformly. Terms linear in $r$ come from integrals dominated by $w=rt$ with $t$ of order one, whose upper limit may be sent to infinity at a cost of order $r^2$. From (9), $\int_0^\infty\frac{dt}{1+t^2}=\frac\pi2$, $\int_0^\infty\frac{dt}{(1+t^2)^2}=\int_0^\infty\frac{t^2dt}{(1+t^2)^2}=\frac\pi4$ and $\int_0^\infty\frac{t^4dt}{(1+t^2)^3}=\frac{3\pi}{16}$. With $L=\ln(1/r)$ and up to $O(r^2L)$:

$$\int\frac w{\Delta_0}=\frac12\ln\frac{1+r^2}{r^2}+r^2\!\int\frac{w^2}{\rho^2}=L+\frac{\pi r}4,$$

$$\int\frac{w^3}{\Delta_0^2}=\frac12\left[\ln\frac{1+r^2}{r^2}-\frac1{1+r^2}\right]+2r^2\!\int\frac{w^4}{\rho^3}=L-\frac12+\frac{3\pi r}8,$$

$$\int\frac{w^2}{\Delta_0}=1-\int\frac{r^2}\rho=1-\frac{\pi r}2,\qquad\int\frac{w^4}{\Delta_0^2}=1-\int\frac{2r^2w^2+r^4}{\rho^2}=1-\frac{3\pi r}4,$$

and $\int w^3/\Delta_0=\int w^5/\Delta_0^2=\frac12$, whose first corrections are $r^2\int dw/w\sim r^2L$. The logarithms add to $(1-\frac13)L$. The constants are $-1+\frac16+\frac1{12}+\frac13+\frac16=-\frac14$, where the last $\frac16$ is $-\frac13\cdot(-\frac12)$. The linear terms are $\pi r(\frac14+\frac12-\frac14-\frac18)=\frac38\pi r$. Thus $I=\frac23L-\frac14+\frac38\pi r$, and $\frac\alpha{2\pi}I=\frac\alpha{3\pi}\cdot\frac32I$ is (1).

The slope is positive for $r\ll1$, so $F_1<1$ in scattering, where $q^2<0$: the amplitude to be deflected without radiating is reduced.

### Dimensional regularization

For $r=0$, $\Delta_0=w^2$ and (11) contains three powers. The coefficient of $w^{1-2\epsilon}$ is $\frac{1-\epsilon}6[(1-\epsilon)+1+(1+\epsilon)]=\frac{1-\epsilon}2$, that of $w^{-2\epsilon}$ is $-1+\frac{1+\epsilon}3=-\frac{2-\epsilon}3$, and that of $w^{-1-2\epsilon}$ is $1-\frac{1+\epsilon}3=\frac{2-\epsilon}3$. The last power is integrable at $w=0$ only for $\epsilon<0$: more than four dimensions suppress the phase space of soft photons. Then

$$I_{\rm h}=\frac{1-\epsilon}{2(2-2\epsilon)}-\frac{2-\epsilon}3\left[\frac1{1-2\epsilon}+\frac1{2\epsilon}\right]=\frac14-\frac{2-\epsilon}{6\epsilon(1-2\epsilon)},\tag{12}$$

because the bracket is $1/[2\epsilon(1-2\epsilon)]$. This is (2). The same substitution in $F_2$ gives $\int_0^1dw\,[2w^{-2\epsilon}-2(1-\epsilon)w^{1-2\epsilon}]=\frac2{1-2\epsilon}-1$, so $F_2(0)=\frac\alpha{2\pi}C\frac{1+2\epsilon}{1-2\epsilon}$, which tends to $\alpha/2\pi$.

The series $(2-\epsilon)/(1-2\epsilon)=2+3\epsilon+6\epsilon^2+12\epsilon^3+\dots$ gives $\frac32I_{\rm h}=-\frac1{2\epsilon}-\frac38-\frac32\epsilon-3\epsilon^2-\dots$, or $m^2F_1'(0)=\frac\alpha\pi C[-\frac1{6\epsilon}-\frac18-\frac\epsilon2-\dots]$. From $\ln\Gamma(1+\epsilon)=-\gamma_E\epsilon+\frac{\pi^2}{12}\epsilon^2+\dots$ and the definition $\bar\mu^2=4\pi e^{-\gamma_E}\mu^2$ one has $C=(\bar\mu/m)^{2\epsilon}(1+\frac{\pi^2}{12}\epsilon^2+\dots)$. The product of $-\frac1{2\epsilon}$ with $2\epsilon\ln(\bar\mu/m)$ is $\ln(m/\bar\mu)$, and

$$m^2F_1'(0)=\frac\alpha{3\pi}\left[-\frac1{2\epsilon}+\ln\frac m{\bar\mu}-\frac38+O(\epsilon)\right].\tag{13}$$

Comparison with (1) at $\lambda\to0$ gives the dictionary

$$\ln\lambda\ \leftrightarrow\ \frac1{2\epsilon}+\ln\bar\mu.\tag{14}$$

The constant $-\frac38$ is common to both forms only if the scale is $\bar\mu$; in terms of $\mu$ the bracket of (13) has the further constant $\frac12(\gamma_E-\ln4\pi)$.

### Why the constant recurs

Keep both regulators, with $0<\epsilon<\frac12$, and call the integrand of (11) $f(w)$. Its leading form for $w\sim r$ is

$$f_{\rm s}(w)=\frac w{\rho^{1+\epsilon}}-\frac{1+\epsilon}3\frac{w^3}{\rho^{2+\epsilon}},$$

which tends to $\frac{2-\epsilon}3w^{-1-2\epsilon}$ for $w\gg r$. Split $I=\int_0^\infty f_{\rm s}-\int_1^\infty f_{\rm s}+\int_0^1(f-f_{\rm s})$. In the last two pieces $r$ can be set to zero. The second becomes $-\frac{2-\epsilon}{6\epsilon}$, and the third keeps the two integrable powers, $\frac14-\frac{2-\epsilon}{3(1-2\epsilon)}$. Their sum is the middle form of (12), now at positive $\epsilon$. The error comes from the terms that behave as $w^{-2\epsilon}$, which are modified over the range $w\lesssim r$, and is $O(r^{1-2\epsilon})$. The first piece follows from (9): $\int_0^\infty w\rho^{-1-\epsilon}dw=r^{-2\epsilon}/2\epsilon$ and $\int_0^\infty w^3\rho^{-2-\epsilon}dw=\frac12B(2,\epsilon)r^{-2\epsilon}=r^{-2\epsilon}/[2\epsilon(1+\epsilon)]$. The factor $1+\epsilon$ cancels, and

$$I=I_{\rm h}+\frac{r^{-2\epsilon}}{3\epsilon}+O(r^{1-2\epsilon}).$$

The soft piece expands to $\frac1{3\epsilon}+\frac23L+O(\epsilon)$ with no constant. Its pole cancels the pole $-\frac1{3\epsilon}$ of $I_{\rm h}$, and the constant $-\frac14$ of the photon-mass result is the constant of $I_{\rm h}$. At $\epsilon=0.2$ and $r=10^{-8}$ quadrature of (11) gives $2639.2387$, the soft term is $2641.4887$, and the difference $-2.2500$ equals $I_{\rm h}(0.2)$ to the digits shown.

## Second derivation: the pair-production cut

For $t=q^2>4m^2$ the external photon can create a real pair, which rescatters by exchanging the internal photon. The form factors then have an imaginary part that needs only an angular average, and analyticity rebuilds the slope from it. The incoming electron becomes an outgoing positron of momentum $p_2=-p$; its spinor obeys $\hat p_2v=-mv$, that is $\hat pv=mv$, so (3), (5) and (6) hold unchanged. In the centre-of-mass frame, with $m=1$,

$$q=(2E,\mathbf 0),\quad p'=(E,P\mathbf z),\quad p=(-E,P\mathbf z),\quad E^2=1+P^2,\quad t=4E^2,$$

so that $S=(0,2P\mathbf z)$, $S^2=-4P^2$ and $p\cdot p'=-(1+2P^2)$.

### The imaginary part

Parametrize $k'=(k_0+E,\mathbf k)$, $k=(k_0-E,\mathbf k)$, $l=(-k_0,P\mathbf z-\mathbf k)$, $\omega^2=\mathbf k^2+1$, $\omega_l^2=(P\mathbf z-\mathbf k)^2+\lambda^2$. Equation (4) reads $\delta\Gamma^\mu=e^2\mu^{2\epsilon}(2\pi)^{-d}\int d^{d-1}k\,\frac1i\!\int dk_0\,N^\mu/(D_1D_2D_3)$, and closing the $k_0$ contour below gives $\frac1i\int dk_0=-2\pi\sum{\rm Res}$. The coefficients of $\gamma^\mu$ and $S^\mu$ in $N^\mu$ are real, so an imaginary part arises only where a remaining denominator vanishes. There are three poles below the axis.

At $k_0=\omega+E$ the other electron denominator is $4E(E+\omega)>0$. The photon denominator is $(\omega+E)^2-\omega_l^2$, the squared sum of two on-shell electron momenta minus $\lambda^2$, at least $4-\lambda^2$. At $k_0=\omega_l$ a zero of an electron denominator would put three particles on shell at one vertex: an electron emitting or absorbing a real photon and staying on shell, which is forbidden, or a photon of mass $\lambda$ decaying into a pair, which needs $\lambda\ge2$. For $\lambda<2m$ neither pole contributes. At $k_0=\omega-E$ the residue of $1/D_2$ is $1/2\omega$, the photon denominator is the squared difference of two on-shell momenta minus $\lambda^2$ and is negative, and $D_1=(\omega-2E)^2-\omega^2=4E(E-\omega)$. The prescription $m^2\to m^2-i0$ makes this $4E(E-\omega+i0)$, and ${\rm Im}\,(E-\omega+i0)^{-1}=-\pi\delta(E-\omega)$. With $d^{d-1}k=|\mathbf k|^{d-2}d|\mathbf k|\,d\Omega$ and $d|\mathbf k|/d\omega=E/P$,

$${\rm Im}\,\delta\Gamma^\mu=\frac{e^2\mu^{2\epsilon}}{(2\pi)^d}\,\frac{2\pi^2}{8E^2}\,P^{d-2}\frac EP\,\Omega_{d-1}\left\langle\frac{N^\mu}{D_3}\right\rangle=\kappa\,\frac{P^{1-2\epsilon}}E\left\langle\frac{N^\mu}{D_3}\right\rangle,\tag{15}$$

where Im acts on the scalar coefficients and the average is over the direction $\mathbf n$ of $\mathbf k=P\mathbf n$. The constant collects $4\pi\alpha\cdot2\pi^2/16\pi^4=\alpha/2\pi$, $(2\pi)^{2\epsilon}\pi^{-\epsilon}=(4\pi)^\epsilon$ and $2\pi^{3/2}/[8\Gamma(\frac32-\epsilon)]$:

$$\kappa=\frac{\alpha\sqrt\pi\,(4\pi\mu^2)^\epsilon}{8\,\Gamma(\frac32-\epsilon)},\qquad\kappa=\frac\alpha4\ \text{ at }\epsilon=0.$$

For $\lambda=0$ the forbidden processes become marginal at the single point $l=0$, and the integrals converge there for $\epsilon<0$.

Feynman parameters have given the slope with either regulator, (1) and (2), and the dictionary (14) between them, and the imaginary part on the pair-production cut has been reduced to the angular average (15). It remains to evaluate that average, recover the slope from it by a dispersion relation, and show that the regulator cancels against soft-photon emission.
